# Inversion-Layer Leakage Through Silica as Decay of Quasi-Bound States

## The situation at the interface

A positive gate voltage pulls electrons in silicon against a thin oxide. The field that gathers them also confines them: towards the substrate the potential energy rises and turns them back, and towards the gate stands the oxide barrier. Some of them nevertheless reach the gate.

One account treats the layer as a gas of free electrons striking the barrier, each with a transmission probability. Yet a confined electron has no incoming wave from the substrate. What, then, is the incident flux, and why does an attempt frequency multiplied by a transmission give sensible rates?

The answer has two parts. The leakage of each level is the decay of a quasi-bound state, and attempt frequency times transmission is the small-transmission form of that decay rate. The free-electron flux uses nearly the same rate per electron at a given normal energy, but assigns electrons to normal energies at which the well has no levels.

## Model and absence of a stationary current

The algebra uses atomic units, $\hbar=e=m_e=1$; numerical energies are in eV and lengths in Å. Let $z$ point into the silicon. The potential energy is

- $V=Fz$ in silicon, $z>0$, with normal mass $m$;
- $V=\Phi+F_{\rm ox}z$ in the oxide, $-d<z<0$, with mass $m_{\rm ox}$;
- $V=-F_{\rm ox}d$ in the gate, $z<-d$, with mass $m_g$.

Both $\psi$ and $\psi'$ divided by the local mass are continuous. In-plane motion is taken to separate from normal motion, which is an approximation when the in-plane masses of silicon and oxide differ. Final states in the gate are empty. The model has one pair of valleys, a fixed potential and coherent tunnelling. It omits the other valleys, traps, scattering, the image force and self-consistent charge.

At a real energy the solution must vanish deep in the silicon. The Schrödinger equation there is real and has one decaying solution, so $\psi$ is real up to a constant phase. Its current,

$$j=\frac1m\,{\rm Im}(\psi^*\psi'),$$

is zero. A stationary state has the same current at every $z$, so it is zero in the gate too, where the wave consists of equal incoming and reflected parts. To describe leakage from a filled well by a single state, one therefore needs a different boundary condition: an outgoing wave alone in the gate.

## The complex-energy solution

With time factor $e^{-iEt}$, the wave leaving towards negative $z$ is $e^{-ikz}$, where $k=\sqrt{2m_g(E+F_{\rm ox}d)}$. Write $E=E_r-i\Gamma/2$, so that $|\psi|^2$ decays as $e^{-\Gamma t}$. Integrate the continuity equation $\partial_t|\psi|^2=-\partial_z j$ from $-d$ to infinity, where $j$ vanishes:

$$-\Gamma N=j(-d)=-J_{\rm out},\qquad \Gamma=\frac{J_{\rm out}}{N},$$

$$J_{\rm out}=\frac{{\rm Re}\,k}{m_g}|\psi(-d)|^2,\qquad N=\int_{-d}^{\infty}|\psi|^2dz .$$

This relation needs no small-transmission approximation. Since ${\rm Im}\,k<0$, the wave grows into the gate: more distant parts left earlier, when the well held more charge. The norm is therefore taken over silicon and oxide.

To find $E$, define $l=(2mF)^{-1/3}$ and $\xi=(z-E/F)/l$. The silicon equation $\psi''=2m(Fz-E)\psi$ becomes $d^2\psi/d\xi^2=\xi\psi$, because $2mFl^3=1$. Its decaying solution is ${\rm Ai}(\xi)$.

In the oxide, with $l_{\rm ox}=(2m_{\rm ox}F_{\rm ox})^{-1/3}$ and $\eta=[z+(\Phi-E)/F_{\rm ox}]/l_{\rm ox}$, the solution is ${\rm Bi}(\eta)+q\,{\rm Ai}(\eta)$. Let $\eta_d$ and $\eta_0$ be the values of $\eta$ at $z=-d$ and $z=0$. Matching to $e^{-ikz}$ requires

$${\rm Bi}'(\eta_d)+q{\rm Ai}'(\eta_d)=s[{\rm Bi}(\eta_d)+q{\rm Ai}(\eta_d)],\quad s=-ikl_{\rm ox}\frac{m_{\rm ox}}{m_g},$$

and hence

$$q=-\frac{{\rm Bi}'(\eta_d)-s{\rm Bi}(\eta_d)}{{\rm Ai}'(\eta_d)-s{\rm Ai}(\eta_d)}.$$

The mass condition at $z=0$ converts the oxide slope into the slope required on the silicon side:

$$\lambda(E)=\frac{m}{m_{\rm ox}l_{\rm ox}}\frac{{\rm Bi}'(\eta_0)+q{\rm Ai}'(\eta_0)}{{\rm Bi}(\eta_0)+q{\rm Ai}(\eta_0)}.$$

With $\xi_0=-E/(Fl)$, the levels satisfy

$$\frac{{\rm Ai}'(\xi_0)}{l\,{\rm Ai}(\xi_0)}=\lambda(E).$$

Because $\lambda$ is complex, so are the roots.

## Why attempts times transmission works

Split the silicon solution into travelling Airy waves,

$$I={\rm Bi}(\xi)+i{\rm Ai}(\xi),\qquad R={\rm Bi}(\xi)-i{\rm Ai}(\xi).$$

At real energy the Wronskian ${\rm Ai}\,{\rm Bi}'-{\rm Ai}'{\rm Bi}=1/\pi$ (derivatives in $\xi$) gives $I$ the current $-1/(\pi ml)$, towards the oxide, and $R$ the opposite current. Put $\psi=I+\rho R$. Imposing $\psi'=\lambda\psi$ at $z=0$ gives

$$\rho=-\frac{I'-\lambda I}{R'-\lambda R}.$$

The closed silicon side demands ${\rm Ai}=(I-R)/(2i)$, hence $\rho=-1$. With $L=-\rho$, the level condition is $L(E)=1$: the wave reproduces itself after one round trip. At real energy, flux conservation gives $|L|^2=1-T$, where $T$ is the transmission per attempt.

Let $\theta=\arg L$, and let $E_n$ be a real energy at which $\theta=2\pi n$. On the branch of the logarithm that vanishes at the root,

$$\ln L(E_n)=\tfrac12\ln(1-T),\qquad (\ln L)'=g+i\theta',$$

where $g=\tfrac12\,d\ln(1-T)/dE$ is of order $T$. To first order in $\delta$, the root $E_n+\delta$ obeys $\tfrac12\ln(1-T)+(g+i\theta')\delta=0$, so

$$\delta=-\frac{\ln(1-T)}{2}\,\frac{g-i\theta'}{\theta'^2+g^2}.$$

Since $\Gamma=-2\,{\rm Im}\,\delta$,

$$\Gamma=-\frac{\ln(1-T)}{\theta'}\left[1+O(T^2)\right]\simeq\frac{T}{\theta'} .$$

The next terms of the expansion do not spoil this error estimate. To leading order $\delta=-iT/(2\theta')$ is imaginary and the second derivative of $\ln L$ is $i\theta''$. The quadratic term therefore shifts the real energy at order $T^2$ and the width at order $T^3$; the cubic term also enters the width at order $T^3$. Relative to $\Gamma\sim T$, these are corrections of order $T^2$. The argument requires $T$ and $\theta'$ to vary little over one width, so it no longer guarantees accuracy when widths approach level spacings.

Expanding the logarithm gives $-\ln(1-T)=T+T^2/2+\ldots$, so $T/\theta'$ is low by a relative amount $T/2$. For a 3 Å barrier, $T=0.01724$ and $T/2=0.00862$; the complex root gives an excess of 0.00872. The logarithmic form is then wrong by $5\times10^{-7}$ of the width.

The time $\theta'$ also has a direct meaning. For small $T$, $J_{\rm out}=Tj_{\rm in}$. Comparing $\Gamma=Tj_{\rm in}/N$ with $\Gamma=T/\theta'$ gives

$$\theta'=\frac{N}{j_{\rm in}}.$$

The attempt frequency is incident flux divided by stored norm. The incident flux is one travelling part of a standing wave; it is not a current supplied by the substrate.

### The two factors are not separately unique

One may instead use local plane waves at $z=0$, with $p=\sqrt{2mE}$. For $\psi=ae^{-ipz}+be^{ipz}$, the slope condition $ip(b-a)=\lambda(a+b)$ gives the barrier reflection

$$r_b=\frac ba=\frac{ip+\lambda}{ip-\lambda}.$$

If $w$ is the slope of ${\rm Ai}$ at $z=0$, reflection from the well gives $r_w=a/b=(ip-w)/(ip+w)$, of unit modulus at real energy. The condition $r_br_w=1$ is again $w=\lambda$. The expansion above used just $|L|^2=1-T$ and smoothness, so it applies unchanged.

At 15 Å, Airy waves give $T=3.125\times10^{-8}$ and $1/\theta'=0.02410$ eV. Plane waves give $3.017\times10^{-8}$ and $0.02497$ eV. Both products are $7.533\times10^{-10}$ eV. A transmission from one splitting must not be combined with a delay from the other; here that would cost nearly 4%.

## Why the classical frequency is so accurate

A classical electron leaves the interface with speed $p/m$ and acceleration $-F/m$. It returns after $2p/F$, so its attempt frequency is $F/(2p)$. The ground state is hardly a classical orbit, yet this frequency works for a reason that can be derived.

For small $T$, take $\psi$ real in the silicon and multiply its equation by $2\psi'$:

$$(\psi'^2)'=2m(Fz-E)(\psi^2)'.$$

Integrate from zero to infinity, using integration by parts on the right:

$$-\psi'(0)^2=2mE\psi(0)^2-2mF N_{\rm Si},\qquad N_{\rm Si}=\int_0^\infty\psi^2dz.$$

Thus $\psi'(0)^2+p^2\psi(0)^2=2mFN_{\rm Si}$. Now write $\lambda=\lambda_r-iu$ at the real level energy, with $u>0$. To leading order $\psi'(0)=\lambda_r\psi(0)$, and the escaping flux is $J_{\rm out}=u\psi(0)^2/m$. Therefore

$$\Gamma=\frac{J_{\rm out}}N=\frac{2Fu}{\lambda_r^2+p^2}\,P_{\rm Si},\qquad P_{\rm Si}=\frac{N_{\rm Si}}N .$$

From $r_b$, the plane-wave transmission is

$$T_{\rm pw}=1-\frac{\lambda_r^2+(p-u)^2}{\lambda_r^2+(p+u)^2}
=\frac{4pu}{\lambda_r^2+(p+u)^2}\simeq\frac{4pu}{\lambda_r^2+p^2}.$$

Eliminating $u$ gives

$$\Gamma=P_{\rm Si}\,T_{\rm pw}\frac{F}{2p}.$$

For this triangular well and small $T$, the classical estimate errs by the part of the norm that lies in the oxide. This holds for every level in that regime, including the lowest. At 15 Å, $P_{\rm Si}=0.9985$, so the classical product is high by 0.15%. In the hard-wall limit $\psi(0)=0$, and the identity reduces to $\psi'(0)^2=2mF$ for every normalized level: the mean force on the wall, $\psi'(0)^2/(2m)$, is always $F$. Classically, an electron of higher energy strikes harder but less often, and the momentum transfer $2p$ times the frequency $F/(2p)$ is again $F$.

A curved well changes the result in a traceable way. Repeating the integration with $V(0)=0$ replaces $FN_{\rm Si}$ by $\int_0^\infty V'\psi^2dz$. The rate formula survives with $F$ replaced by

$$\bar F=\frac1{N_{\rm Si}}\int_0^\infty V'\psi^2dz,$$

the mean field felt by that level. The interface field alone is not the right substitute if the field falls within the layer.

## How large the leakage is

The example uses round parameters: $\Phi=3.1$ eV, $F_{\rm ox}=0.05$ eV/Å, an effective $F=0.01$ eV/Å, masses $m=m_g=0.92$ and $m_{\rm ox}=0.5$, and $d=15$ Å. The constant silicon field stands for a field reduced by screening inside the layer. The ground level is

$$E_0-\frac{i\Gamma_0}{2},\qquad E_0=0.1656\ {\rm eV},\quad \Gamma_0=7.53\times10^{-10}\ {\rm eV}.$$

Its lifetime $\hbar/\Gamma_0$ is $8.7\times10^{-7}$ s. Integrating the norm and evaluating the outgoing flux gives the same width.

An independent test follows a wave packet through a 4 Å barrier, where about 5% of the norm escapes during the 240 fs that are fitted. It starts as the ground state behind a closed wall; the wall is then removed. The fitted decay rate is $1.312\times10^{-4}$ eV, against $1.313\times10^{-4}$ eV from the complex root.

The next two levels at 15 Å have widths $1.25\times10^{-9}$ and $1.89\times10^{-9}$ eV. Their $P_{\rm Si}$ is almost unchanged, so by the formula above the increase comes from $u/(\lambda_r^2+p^2)$, the barrier response at higher energy, and not from more frequent attempts.

Thickness matters far more. At fixed oxide field, $\Gamma_0$ falls from $1.60\times10^{-7}$ eV at 10 Å to $4.62\times10^{-12}$ eV at 20 Å. The first 5 Å reduces it by a factor of 212, the second by 163. The added oxide lies at the gate end, where the sloping barrier is lower and each slice attenuates less.

Replacing $T_{\rm pw}$ by the bare exponential $\exp[-2\int_{-d}^0\sqrt{2m_{\rm ox}(V-E)}\,dz]$ gives 1.10, 0.95 and 0.86 times the complex-energy width at 10, 15 and 20 Å. Its closeness to one is not a controlled accuracy: the error changes sign between 10 and 15 Å. The drift comes from the omitted matching at the gate. Let $\kappa_d=\sqrt{2m_{\rm ox}(\Phi-F_{\rm ox}d-E)}$ and $r=(k/m_g)/(\kappa_d/m_{\rm ox})$. If the oxide wave arrives at the gate with amplitude $A$, matching it and its reflected part to the outgoing wave gives $|\psi(-d)|^2=4|A|^2/(1+r^2)$. Since $|A|^2$ is proportional to the bare exponential divided by $\kappa_d/m_{\rm ox}$, the escaping flux carries an extra factor proportional to $r/(1+r^2)$. This is 0.336, 0.389 and 0.431 at the three thicknesses, and its growth by 16% and then 11% accounts for the drift.

## Where the free-electron flux differs

For $g$ valleys and in-plane mass $m_\parallel$, one normal level holds the sheet density

$$S(E)=\frac{gm_\parallel}{\pi}k_BT_e\ln\!\left[1+e^{(\mu-E)/k_BT_e}\right],$$

including spin; $T_e$ is temperature and $\mu$ the Fermi level. The decay current, counted in electrons, is $\sum_iS(E_i)\Gamma_i$. It assumes that the layer is refilled fast enough to keep these occupations.

In a free stream, the density of normal states $dk_z/(2\pi)$ times velocity $dE/dk_z$ gives $dE/(2\pi)$, hence

$$J_{\rm free}=\int_0^\infty\frac{dE}{2\pi}\,T_{\rm pw}(E)S(E).$$

The corresponding semiclassical well has $(2p/F)/(2\pi)$ states per unit energy: the phase-space area grows with energy at a rate equal to the orbit time. Dividing flux by density at each $E$ gives $T_{\rm pw}F/(2p)$, the rate already found apart from $P_{\rm Si}$. The physical difference is therefore in the energies occupied.

Take $g=2$, $m_\parallel=0.19$, 300 K and a sheet density of 0.001 Å$^{-2}$. Within the one-pair model, the ground level holds 97% of the electrons. Their mean width is $\bar\Gamma=7.66\times10^{-10}$ eV, and the time that sets the current is $\hbar/\bar\Gamma=8.59\times10^{-7}$ s. Since 0.001 Å$^{-2}$ is $10^{13}$ cm$^{-2}$, the current density is

$$\frac{10^{13}\times1.602\times10^{-19}}{8.59\times10^{-7}}
\simeq1.87\ {\rm A/cm^2}.$$

This is the current of the one-pair model, not a prediction for a device. In (100) silicon the four omitted valleys have normal mass 0.19 and in-plane density-of-states mass $\sqrt{0.19\times0.92}$. In the same field and the same separable effective-mass description they hold about a quarter of the electrons at 300 K, their lowest level leaks six to seven times faster, and they carry about 70% of a total current of 4 to 5 A/cm². The ranges correspond to a gate mass of 0.92 or 0.19 for these valleys.

At equal density the free flux gives 1.39 A/cm², or 0.75 of the decay current. It is lower because its mean normal energy is 0.088 eV instead of 0.169 eV. The first two level widths imply a logarithmic slope of $\ln(12.48/7.533)/(0.2959-0.1656)=3.9$ per eV. Over the 0.080 eV difference this predicts a factor $e^{-0.31}=0.73$, close to the calculated ratio.

At equal Fermi level the sign reverses: the free flux is 1.38 times the decay current. The continuum needs a lower Fermi level to hold the same density, so at the same Fermi level it holds more electrons. A comparison must state which quantity is fixed. It must also state which valleys are kept. Both ratios above belong to the one-pair model. With all six valleys the continuum places about two thirds of the electrons in the faster-leaking light valleys, against a quarter for the quantized levels. The free flux is then 1.0 to 1.2 times the decay current at equal density and five to six times at equal Fermi level.

### Recovering the flux

When levels are dense, $\theta$ advances by $2\pi$ between neighbours, so $1/\theta'\simeq\Delta E/(2\pi)$. Then

$$\sum_iS(E_i)\Gamma_i\simeq\sum_i\frac{\Delta E_i}{2\pi}T(E_i)S(E_i)
\longrightarrow J_{\rm free}.$$

For dilute thermal occupation at equal Fermi level, lowering the silicon field from $10^{-2}$ to $10^{-3}$ and $10^{-4}$ eV/Å raises the ratio of decay current to free flux from 0.047 to 0.715 and 0.967. The first level spacing falls from 5.0 to 1.1 and 0.23 times $k_BT_e$. In this dilute case the free flux is recovered when the level spacing is small compared with $k_BT_e$, so that the electrons are spread over many levels.

## What to do in a leakage calculation

Solve for the levels of the actual well first, and fix the density or Fermi level that the device problem fixes. Choose the valleys to include by occupation times decay rate, not by occupation alone: a sparsely occupied valley that leaks fast can carry most of the current. Then assign each level its own decay rate. If $T$ is small, the real-energy product $T/\theta'$ suffices, with both factors from the same splitting. For a triangular well, $T_{\rm pw}F/(2p)$ is simpler and its error can be read from the oxide norm; for a curved well, use $\bar F$ and retain $P_{\rm Si}$.

A complex-energy calculation is most useful for thin barriers, where $T$ is no longer very small, and as a check. If the barrier is so transparent that the width approaches the level spacing, the escape need not follow a single exponential, and one complex energy no longer describes it. For thick oxides its tiny imaginary part becomes sensitive to rounding; evaluating $T_{\rm pw}$ from $u$ avoids subtracting two nearly equal fluxes.

The 25% deficit of the free flux at equal density belongs to the one-pair model; with six valleys it vanishes or becomes an excess. Its size should also be kept in proportion. Near 15 Å, the widths above change by about a factor of 2.8 per Å, so an error of 0.3 Å in oxide thickness has a similar effect. Agreement with a measured current therefore cannot by itself establish the free-flux picture. The calculated values are listed in the numerical output.

## Table of computed values

```
barrier 3.10 eV; oxide field 0.050 eV/A
silicon field 0.010 eV/A; kT 0.02585 eV
masses: Si 0.92, oxide 0.5, gate 0.92, plane 0.19
valleys 2; sheet density 0.0010 A^-2
Airy length: silicon 7.454 A
hard-wall ground level 0.17428 eV
thin barriers: d (A), T, Gamma*theta'/T-1, log-form error
  3 1.724e-02 8.720e-03 5.0e-07
  4 5.433e-03 2.726e-03 5.3e-08
  5 1.743e-03 8.727e-04 6.2e-09
4 A: Gamma from time decay 1.3121e-04 eV
4 A: Gamma from complex root 1.3130e-04 eV
15 A: E0 0.16555 eV, Gamma0 7.5328e-10 eV
15 A: lifetime 8.7380e-07 s
15 A: Gamma0 from flux/norm 7.5328e-10 eV
15 A Airy: T 3.12513e-08, 1/theta' 0.024104 eV
  product 7.5328e-10 eV
  incident flux/stored norm 0.024104 eV
15 A plane: T 3.01666e-08, 1/theta' 0.024971 eV
  product 7.5328e-10 eV
15 A levels: E (eV), Gamma (eV), Gamma/classical, P_si
  0.16555 7.5328e-10 0.998513 0.998513
  0.29585 1.2482e-09 0.998446 0.998446
  0.40253 1.8906e-09 0.998387 0.998387
d (A), Gamma0 (eV), classical/Gamma0, bare WKB/Gamma0
  10 1.5990e-07 1.00149 1.0981
  15 7.5328e-10 1.00149 0.9483
  20 4.6173e-12 1.00149 0.8552
Fermi level: bound 0.22441 eV, free 0.17804 eV
ground-level occupation 0.97447
mean normal energy: bound 0.16892, free 0.08846 eV
mean Gamma: bound 7.6620e-10, free 5.7204e-10 eV
decay current 1.8650e+00 A/cm^2
free flux, equal density 1.3924e+00 A/cm^2
free/decay: equal density 0.7466
free/decay: equal Fermi level 1.3767
silicon field (eV/A), first spacing/kT, decay/free flux
  1e-02 5.0403 0.04705
  1e-03 1.0869 0.71455
  1e-04 0.2342 0.96659
```
